# Density-Gradient Inversion Layers in Root-Density Form: Calibration and Transfer Across Bias: a numerical check

```python
# Result under test: the density-gradient (DG) equation for s = sqrt(n),
#   -B s'' + [E_C + kT eta(s^2/N_c)] s = 0,  B = gamma hbar^2/(6 m),  s(wall) = 0,
# is solved by a monotone Newton iteration and coupled to Poisson's equation.
# gamma is fitted to a Schrodinger-Poisson (SP) centroid at one gate voltage and
# tested at others. In a triangular well the fitted gamma depends on
# lambda = (hbar^2 F^2/2m)^(1/3)/kT, from a hard-wall constant up to 3.
# Units: nm, eV, V, elementary charges; the Fermi level is the energy zero.
# psi: electrostatic potential, zero in the bulk; gate voltage is from flat band.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

Q = const.e
HB = const.hbar**2 / (2 * const.m_e) / Q * 1e18      # hbar^2/2m0, eV nm^2
EPS0 = const.epsilon_0 / Q * 1e-9                   # e/(V nm)
KB = const.k / Q
M_LONG, M_TRANS = 0.916, 0.19                       # silicon masses / m0
M_REF = M_LONG
EPS_SI = 11.7 * EPS0
ACCEPTORS = 1e-3                                    # nm^-3 (1e18 cm^-3)
T_ROOM, T_HOT = 300.0, 360.0                        # K
NI_ROOM = 1e-11                                     # nm^-3 (1e10 cm^-3)
DEPTH = 90.0         # nm; many Debye lengths beyond the depletion edge
T_IL, K_IL, T_HK, K_HK = 0.6, 3.9, 2.0, 20.0
EOT = T_IL + T_HK * K_IL / K_HK
COX = EPS0 * K_IL / EOT
MICROFARAD = Q * 1e20                               # e/(V nm^2) -> uF/cm^2


class Grid:
    """Stretched finite-volume grid; w, diag, off refer to interior nodes."""
    def __init__(self, length, count, stretch):
        t = np.linspace(0, 1, count + 1)
        self.x = length * np.sinh(stretch * t) / np.sinh(stretch)
        self.h = np.diff(self.x)
        self.w = (self.h[:-1] + self.h[1:]) / 2
        self.diag = 1 / self.h[:-1] + 1 / self.h[1:]
        self.off = -1 / self.h[1:-1]


# Fermi integral of order 1/2, normalized to exp(eta) in the dilute limit
eta_table = np.linspace(-20, 80, 2001)
t_nodes = np.arange(0, 11.5, 0.02)
log_f = np.log(np.array([4 / np.sqrt(np.pi) * 0.02 * np.sum(
    t_nodes**2 * expit(e - t_nodes**2)) for e in eta_table]))
eta_excess = CubicSpline(log_f, eta_table - log_f)
log_excess = CubicSpline(eta_table, log_f - eta_table)


def fermi_eta(log_u):
    c = np.clip(log_u, log_f[0], log_f[-1])
    return log_u + eta_excess(c), 1 + eta_excess(c, 1)


def fermi_log(eta):
    return eta + log_excess(np.clip(eta, -20, 80))


FERMI = (fermi_eta, fermi_log)
BOLTZMANN = (lambda log_u: (log_u, np.ones_like(log_u)), lambda eta: eta)


def dg_solve(grid, band, b, kt, n_ref, stats):
    """Monotone Newton iteration from the constant upper bound."""
    top = np.sqrt(n_ref * np.exp(stats[1](-band.min() / kt)))
    s = np.full(grid.w.size, top)
    growth = []
    ab = np.zeros((3, s.size))
    ab[0, 1:] = b * grid.off
    ab[2, :-1] = b * grid.off
    for _ in range(300):
        eta, slope = stats[0](2 * np.log(s) - np.log(n_ref))
        ab[1] = b * grid.diag + grid.w * (band + kt * eta + 2 * kt * slope)
        new = solve_banded((1, 1), ab, 2 * kt * grid.w * slope * s)
        assert new.min() > 0
        growth.append(np.max(new / s))
        change = np.max(np.abs(new / s - 1))
        s = new
        if change < 1e-8:
            return s, ab[1].copy(), growth
    raise RuntimeError("density-gradient iteration did not converge")


class Device:
    def __init__(self, temperature, count):
        self.kt = KB * temperature
        self.grid = Grid(DEPTH, count, 5.0)
        g = self.grid
        self.x = g.x[:-1]
        self.w = np.concatenate(([g.h[0] / 2], g.w))
        m_dos = (M_TRANS**2 * M_LONG)**(1 / 3)
        self.nc = 12 * (m_dos * self.kt / (4 * np.pi * HB))**1.5
        ni = NI_ROOM * (temperature / T_ROOM)**1.5 * np.exp(
            -1.12 / 2 * (1 / self.kt - 1 / (KB * T_ROOM)))
        self.band0 = self.kt * np.log(self.nc * ACCEPTORS / ni**2)
        main = np.concatenate(([1 / g.h[0]], g.diag)) * EPS_SI
        main[0] += COX
        side = -EPS_SI / g.h[:-1]
        self.stiff = np.diag(main) + np.diag(side, 1) + np.diag(side, -1)
        width = np.sqrt(2 * EPS_SI * 0.9 / ACCEPTORS)
        self.guess = 0.9 * np.clip(1 - self.x / width, 0, None)**2


def poisson_solve(dev, gate, model, psi):
    """Damped Newton; model(psi) gives n and the weighted response w dn/dpsi."""
    idx = np.arange(psi.size)
    for _ in range(300):
        n, response = model(psi)
        holes = ACCEPTORS * np.exp(-psi / dev.kt)
        residual = dev.stiff @ psi + dev.w * (n + ACCEPTORS - holes)
        residual[0] -= COX * gate
        jac = dev.stiff + response
        jac[idx, idx] += dev.w * holes / dev.kt
        step = -np.linalg.solve(jac, residual)
        size = np.max(np.abs(step))
        psi = psi + step * min(1.0, 0.1 / max(size, 1e-30))
        if size < 1e-8:
            return psi
    raise RuntimeError("Poisson iteration did not converge")


def dg_model(dev, gamma, stats=FERMI):
    b = gamma * HB / (3 * M_REF)
    g = dev.grid

    def model(psi):
        s, main, _ = dg_solve(g, dev.band0 - psi[1:], b, dev.kt, dev.nc, stats)
        jac = np.diag(main) + np.diag(b * g.off, 1) + np.diag(b * g.off, -1)
        ws = g.w * s
        response = np.zeros((psi.size, psi.size))
        response[1:, 1:] = 2 * ws[:, None] * np.linalg.inv(jac) * ws[None, :]
        return np.concatenate(([0.0], s * s)), response
    return model


def classical_model(dev):
    def model(psi):
        eta = (psi - dev.band0) / dev.kt
        n = dev.nc * np.exp(fermi_log(eta))
        slope = 1 + log_excess(np.clip(eta, -20, 80), 1)
        return n, np.diag(dev.w * n * slope / dev.kt)
    return model


def subbands(grid, band, mass, ceiling):
    root = np.sqrt(grid.w)
    kin = HB / mass
    energy, vec = eigh_tridiagonal(
        kin * grid.diag / grid.w + band, kin * grid.off / (root[:-1] * root[1:]),
        select='v', select_range=(band.min() - 1, ceiling))
    return energy, vec**2 / grid.w[:, None]


def sp_solve(dev, gate, psi):
    """Schrodinger-Poisson with a level-shift predictor for the density."""
    for _ in range(100):
        band = dev.band0 - psi[1:]
        e1, p1 = subbands(dev.grid, band, M_LONG, 0.85)
        e2, p2 = subbands(dev.grid, band, M_TRANS, 0.85)
        energy = np.concatenate((e1, e2))
        shape = np.hstack((p1, p2))
        dos = np.concatenate((
            np.full(e1.size, 2 * M_TRANS),
            np.full(e2.size, 4 * np.sqrt(M_TRANS * M_LONG)))) / (2 * np.pi * HB)

        def model(trial, base=psi, energy=energy, shape=shape, dos=dos):
            arg = ((trial - base)[1:, None] - energy) / dev.kt
            n = np.sum(shape * dos * dev.kt * np.logaddexp(0, arg), axis=1)
            dn = np.sum(shape * dos * expit(arg), axis=1)
            return (np.concatenate(([0.0], n)),
                    np.diag(dev.w * np.concatenate(([0.0], dn))))
        new = poisson_solve(dev, gate, model, psi)
        change = np.max(np.abs(new - psi))
        psi = new
        if change < 1e-7:
            filled = dos * dev.kt * np.logaddexp(0, -energy / dev.kt)
            light = filled[e1.size:].sum() / filled.sum()
            return psi, model, e1[0], light
    raise RuntimeError("Schrodinger-Poisson iteration did not converge")


def sheet_and_centroid(dev, n):
    sheet = np.sum(dev.w * n)
    return sheet, np.sum(dev.w * n * dev.x) / sheet


# ---- statistics: quadrature and convexity of s*eta(s^2) ----
direct = 2 / np.sqrt(np.pi) * quad(
    lambda e: np.sqrt(e) * expit(5 - e), 0, 60, points=[5], limit=200)[0]
assert abs(np.exp(fermi_log(5.0)) / direct - 1) < 1e-6
probe = np.linspace(-15, 6, 400)
assert np.min(fermi_eta(probe)[1] + 2 * eta_excess(probe, 2)) > 0

# ---- hard wall, no field; hbar^2/2m = kT = 1 ----
k_box = np.arange(1, 200) * np.pi / 40
for pos in (0.3, 1.0, 2.0):
    summed = 2 / 40 * np.sum(np.sin(k_box * pos)**2 * np.exp(-k_box**2))
    assert abs(summed * 2 * np.sqrt(np.pi) - (1 - np.exp(-pos**2))) < 1e-10
wall_integral = quad(lambda v: (1 - v * v) / np.sqrt(
    v * v * np.log(v * v) - v * v + 1), 0, 1 - 1e-4)[0] + np.sqrt(2) * 1e-4
gamma_wall = 3 * np.pi / (4 * wall_integral**2)
flat = Grid(20.0, 2000, 1e-3)
s_flat, _, _ = dg_solve(flat, np.zeros(flat.w.size), 1 / 3, 1.0, 1.0, BOLTZMANN)
dark_numeric = (20 - np.sum(flat.w * s_flat**2)) / 2
assert abs(dark_numeric / (wall_integral / np.sqrt(3)) - 1) < 5e-4


# ---- triangular well; hbar^2/2m = force = 1, kT = 1/lambda ----
def airy_levels(count):
    t = 3 * np.pi * (4 * np.arange(1, count + 1) - 1) / 8
    z = t**(2 / 3) * (1 + 5 / 48 / t**2 - 5 / 36 / t**4)
    low = -ai_zeros(15)[0]
    assert abs(z[14] - low[14]) < 1e-7
    z[:15] = low
    return z


def triangular_gamma(lam):
    tau = 1 / lam
    level = airy_levels(int(0.22 * (40 * tau)**1.5) + 40)
    weight = np.exp(-(level - level[0]) / tau)
    exact = 2 / 3 * np.sum(level * weight) / np.sum(weight)
    grid = Grid(30 * tau + 12, 1000, 2.0 if tau <= 1 else 7.0)
    pos = grid.x[1:-1]

    def mismatch(gamma):
        s, _, _ = dg_solve(grid, pos, gamma / 3, tau, 1.0, BOLTZMANN)
        n = grid.w * (s / s.max())**2
        return np.sum(n * pos) / np.sum(n) - exact
    return brentq(mismatch, 0.3, 8, xtol=1e-6)


lam_list = (0.05, 0.1, 1.0, 3.0, 10.0, 100.0)
gamma_tri = [triangular_gamma(v) for v in lam_list]
small = np.array(lam_list[:2])**1.5
gamma_zero = gamma_tri[0] - small[0] * (gamma_tri[1] - gamma_tri[0]) / (
    small[1] - small[0])
assert abs(gamma_zero - gamma_wall) < 0.05
assert abs(gamma_tri[-1] - 3) < 0.06

# smallest eigenvalue of the Newton matrix is 2 kT for Boltzmann statistics
well = Grid(42.0, 800, 2.0)
_, main_well, _ = dg_solve(well, well.x[1:-1], 0.7, 1.0, 1.0, BOLTZMANN)
rw = np.sqrt(well.w)
lowest = eigh_tridiagonal(main_well / well.w, 0.7 * well.off / (rw[:-1] * rw[1:]),
                          select='i', select_range=(0, 0))[0][0]
assert abs(lowest - 2) < 1e-5

# ---- gate stack: reference, refit at each bias, frozen gamma ----
dev = Device(T_ROOM, 200)
field_test = 0.1
levels_fd = subbands(dev.grid, field_test * dev.grid.x[1:-1], M_LONG, 1.0)[0][:3]
levels_airy = airy_levels(20)[:3] * (HB / M_LONG * field_test**2)**(1 / 3)
assert np.max(np.abs(levels_fd / levels_airy - 1)) < 2e-3

gates = [1.0, 1.2, 1.4, 1.6, 1.8, 2.0]
CAL = 3
psi = dev.guess
reference, refit, light_share, lam_eff, sp_data = [], [], [], [], []
for gate in gates:
    psi, sp_mod, ground, light = sp_solve(dev, gate, psi)
    n_sp = sp_mod(psi)[0]
    sheet, z_sp = sheet_and_centroid(dev, n_sp)
    net = ACCEPTORS * (1 - np.exp(-psi / dev.kt))
    # surface potential from the first moment of charge; needs zero far field
    moment = np.sum(dev.w * dev.x * (n_sp + net)) / EPS_SI
    assert abs(moment / psi[0] - 1) < 1e-4
    mean_field = (np.sum(dev.w * net) + sheet / 2) / EPS_SI
    lam_eff.append((HB / M_REF * mean_field**2)**(1 / 3) / dev.kt)
    reference.append((sheet, z_sp))
    light_share.append(light)
    sp_data.append((psi, sp_mod, ground, n_sp))
    last = [psi]

    def centroid_gap(gamma):
        mod = dg_model(dev, gamma)
        last[0] = poisson_solve(dev, gate, mod, last[0])
        return sheet_and_centroid(dev, mod(last[0])[0])[1] - z_sp
    refit.append(brentq(centroid_gap, 0.5, 10, xtol=1e-5))
gamma_cal = refit[CAL]

frozen, classical, dg_psi = [], [], []
mod_dg, mod_cl = dg_model(dev, gamma_cal), classical_model(dev)
for gate, data in zip(gates, sp_data):
    p_dg = poisson_solve(dev, gate, mod_dg, data[0])
    p_cl = poisson_solve(dev, gate, mod_cl, data[0])
    dg_psi.append(p_dg)
    frozen.append(sheet_and_centroid(dev, mod_dg(p_dg)[0]))
    classical.append(sheet_and_centroid(dev, mod_cl(p_cl)[0]))
reference, frozen, classical = map(np.array, (reference, frozen, classical))
err_dg = frozen / reference - 1
err_cl = classical / reference - 1
assert abs(err_dg[CAL, 1]) < 1e-4
assert np.max(np.abs(err_dg[:, 1])) < 0.3 * np.min(np.abs(err_cl[:, 1]))

# monotone descent, linear wall behaviour and the analytic density response
p_cal = dg_psi[CAL]
s_cal, _, growth = dg_solve(dev.grid, dev.band0 - p_cal[1:],
                            gamma_cal * HB / (3 * M_REF), dev.kt, dev.nc, FERMI)
assert max(growth[1:]) < 1 + 1e-7
assert abs(s_cal[1] / dev.x[2] / (s_cal[0] / dev.x[1]) - 1) < 0.03
bump = 1e-4 * np.exp(-(dev.x - 1.0)**2)
finite = dev.w * (mod_dg(p_cal + bump)[0] - mod_dg(p_cal - bump)[0]) / 2
resp = mod_dg(p_cal)[1]
assert np.max(np.abs(finite - resp @ bump)) < 1e-3 * np.max(np.abs(finite))
assert np.linalg.eigvalsh((resp + resp.T) / 2)[0] > -1e-10 * np.max(resp)

# density-of-states capacitance at frozen levels
psi_c, mod_c, ground_c, n_c = sp_data[CAL]
dos_cap = np.trace(mod_c(psi_c)[1])
shifted = [np.sum(dev.w * mod_c(psi_c + d)[0]) for d in (1e-4, -1e-4)]
assert abs((shifted[0] - shifted[1]) / 2e-4 / dos_cap - 1) < 1e-4


def interval_cap(table, i):
    return (table[i + 1, 0] - table[i, 0]) / (gates[i + 1] - gates[i]) * MICROFARAD


# ---- grid error, temperature, statistics ----
V_CAL = gates[CAL]


def compare(device):
    p_s, m_s, _, _ = sp_solve(device, V_CAL, device.guess)
    z_s = sheet_and_centroid(device, m_s(p_s)[0])[1]
    m_d = dg_model(device, gamma_cal)
    p_d = poisson_solve(device, V_CAL, m_d, p_s)
    return z_s, sheet_and_centroid(device, m_d(p_d)[0])[1]


fine = compare(Device(T_ROOM, 400))
assert abs(fine[0] / reference[CAL, 1] - 1) < 5e-3
assert abs(fine[1] / frozen[CAL, 1] - 1) < 5e-3
hot = compare(Device(T_HOT, 200))
mod_b = dg_model(dev, gamma_cal, BOLTZMANN)
z_boltz = sheet_and_centroid(
    dev, mod_b(poisson_solve(dev, V_CAL, mod_b, p_cal))[0])[1]

# ---- neglected effects at the calibration bias; rough barrier inputs ----
BAR_IL, MASS_IL, BAR_HK, MASS_HK = 3.1, 0.5, 1.5, 0.2
e_rel = ground_c - (dev.band0 - psi_c[0])
kappa = np.sqrt(MASS_IL * (BAR_IL - e_rel) / HB)
penetration = MASS_IL / (M_LONG * kappa)
displacement = COX * (V_CAL - psi_c[0])
field_il = displacement / (EPS0 * K_IL)
field_hk = displacement / (EPS0 * K_HK)
mid = (np.arange(400) + 0.5) / 400
bar1 = np.clip(BAR_IL - e_rel - field_il * T_IL * mid, 0, None)
bar2 = np.clip(BAR_HK - e_rel - field_il * T_IL - field_hk * T_HK * mid, 0, None)
action = 2 * (T_IL * np.mean(np.sqrt(MASS_IL * bar1 / HB))
              + T_HK * np.mean(np.sqrt(MASS_HK * bar2 / HB)))
surface_field = displacement / EPS_SI
bounce = 2 * const.hbar / Q * np.sqrt(M_LONG * e_rel / HB) / surface_field
leakage = Q * reference[CAL, 0] * 1e14 * np.exp(-action) / bounce
k_fermi = (3 * np.pi**2 * n_c.max() / 2)**(1 / 3)
exchange = k_fermi / np.pi / (4 * np.pi * EPS_SI)
field_top = COX * (gates[-1] - sp_data[-1][0][0]) / (EPS0 * K_IL)

print(f"interlayer {T_IL} nm (k={K_IL}), HfO2 {T_HK} nm (k={K_HK})")
print(f"equivalent oxide thickness {EOT:.3f} nm, C_ox {COX*MICROFARAD:.3f} uF/cm2")
print(f"acceptors {ACCEPTORS*1e21:.1e} cm^-3, n_i {NI_ROOM*1e21:.1e} cm^-3, "
      f"T {T_ROOM:.0f} K")
print(f"kT {dev.kt*1e3:.2f} meV, N_c {dev.nc*1e21:.3e} cm^-3")
print(f"bulk E_C - E_F {dev.band0:.4f} eV, silicon depth {DEPTH:.0f} nm")
print(f"hard-wall integral I {wall_integral:.5f}, gamma_wall {gamma_wall:.4f}")
print(f"gamma extrapolated to lambda=0: {gamma_zero:.4f}")
for lam, gam in zip(lam_list, gamma_tri):
    print(f"triangular well: lambda {lam:g}, gamma {gam:.4f}")
print(f"lowest Newton eigenvalue / kT {lowest:.6f} (Boltzmann)")
print(f"Newton steps of DG solve at calibration: {len(growth)}")
print(f"calibration at {V_CAL} V: gamma {gamma_cal:.4f}")
print(f"gradient coefficient B {gamma_cal*HB/(3*M_REF):.5f} eV nm2")
print("V_G[V] N_SP N_DG N_class [1e12 cm^-2]")
for i, gate in enumerate(gates):
    print(f"{gate:.1f} {reference[i,0]*100:.4f} {frozen[i,0]*100:.4f} "
          f"{classical[i,0]*100:.4f}")
print("V_G[V] z_SP z_DG z_class [nm]; DG errors of z and N [%]")
for i, gate in enumerate(gates):
    print(f"{gate:.1f} {reference[i,1]:.4f} {frozen[i,1]:.4f} {classical[i,1]:.4f}"
          f"; {err_dg[i,1]*100:+.2f} {err_dg[i,0]*100:+.2f}")
print("V_G[V] refitted gamma; lambda, triangular gamma; light ladder [%]")
for i, gate in enumerate(gates):
    print(f"{gate:.1f} {refit[i]:.4f}; {lam_eff[i]:.3f} "
          f"{triangular_gamma(lam_eff[i]):.4f}; {light_share[i]*100:.1f}")
for i in (1, 4):
    print(f"C {gates[i]}-{gates[i+1]} V, SP/DG/classical: "
          f"{interval_cap(reference,i):.3f} {interval_cap(frozen,i):.3f} "
          f"{interval_cap(classical,i):.3f} uF/cm2")
print(f"density-of-states capacitance {dos_cap*MICROFARAD:.2f} uF/cm2")
print(f"eps_Si/z_SP {EPS_SI/reference[CAL,1]*MICROFARAD:.2f} uF/cm2")
print(f"surface potential SP {psi_c[0]:.4f} V, DG {p_cal[0]:.4f} V")
print(f"fine-grid z: SP {fine[0]:.4f} nm, DG {fine[1]:.4f} nm")
print(f"{T_HOT:.0f} K, same gamma: z_SP {hot[0]:.4f} nm, z_DG {hot[1]:.4f} nm")
print(f"DG with Boltzmann statistics: z {z_boltz:.4f} nm")
print(f"rough barriers {BAR_IL}, {BAR_HK} eV; masses {MASS_IL}, {MASS_HK} m0")
print(f"wall shift by penetration, lowest level only: {penetration:.4f} nm")
print(f"zero-temperature exchange shift at peak density {exchange*1e3:.1f} meV")
print(f"tunnel leakage estimate, all electrons in lowest level: {leakage:.1e} A/cm2")
print(f"interlayer field {field_il*10:.2f} MV/cm at {V_CAL} V, "
      f"{field_top*10:.2f} at {gates[-1]} V")
print("all assertions hold")
```

Running it gives:

```
interlayer 0.6 nm (k=3.9), HfO2 2.0 nm (k=20.0)
equivalent oxide thickness 0.990 nm, C_ox 3.488 uF/cm2
acceptors 1.0e+18 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
kT 25.85 meV, N_c 2.738e+19 cm^-3
bulk E_C - E_F 1.0380 eV, silicon depth 90 nm
hard-wall integral I 1.18721, gamma_wall 1.6717
gamma extrapolated to lambda=0: 1.6721
triangular well: lambda 0.05, gamma 1.6740
triangular well: lambda 0.1, gamma 1.6775
triangular well: lambda 1, gamma 1.8524
triangular well: lambda 3, gamma 2.3534
triangular well: lambda 10, gamma 2.8046
triangular well: lambda 100, gamma 2.9808
lowest Newton eigenvalue / kT 2.000000 (Boltzmann)
Newton steps of DG solve at calibration: 15
calibration at 1.6 V: gamma 2.9593
gradient coefficient B 0.04103 eV nm2
V_G[V] N_SP N_DG N_class [1e12 cm^-2]
1.0 0.0001 0.0001 0.0010
1.2 0.0445 0.0653 0.4643
1.4 1.5381 1.7088 3.2040
1.6 4.2347 4.4749 6.5999
1.8 7.2059 7.5108 10.1619
2.0 10.2992 10.6743 13.8006
V_G[V] z_SP z_DG z_class [nm]; DG errors of z and N [%]
1.0 1.7577 1.7199 0.5292; -2.15 +52.61
1.2 1.6495 1.6349 0.4802; -0.89 +46.75
1.4 1.5227 1.5188 0.4662; -0.26 +11.10
1.6 1.4071 1.4071 0.4597; +0.00 +5.67
1.8 1.3222 1.3202 0.4545; -0.15 +4.23
2.0 1.2588 1.2514 0.4497; -0.58 +3.64
V_G[V] refitted gamma; lambda, triangular gamma; light ladder [%]
1.0 3.1916; 1.831 2.0822; 20.3
1.2 3.0507; 1.964 2.1181; 17.2
1.4 2.9847; 2.278 2.1982; 14.8
1.6 2.9593; 2.720 2.2982; 13.5
1.8 2.9746; 3.162 2.3826; 13.1
2.0 3.0180; 3.590 2.4505; 13.2
C 1.2-1.4 V, SP/DG/classical: 1.197 1.317 2.195 uF/cm2
C 1.8-2.0 V, SP/DG/classical: 2.478 2.534 2.915 uF/cm2
density-of-states capacitance 18.91 uF/cm2
eps_Si/z_SP 7.36 uF/cm2
surface potential SP 1.2312 V, DG 1.2214 V
fine-grid z: SP 1.4073 nm, DG 1.4073 nm
360 K, same gamma: z_SP 1.4724 nm, z_DG 1.4324 nm
DG with Boltzmann statistics: z 1.3843 nm
rough barriers 3.1, 1.5 eV; masses 0.5, 0.2 m0
wall shift by penetration, lowest level only: 0.0883 nm
zero-temperature exchange shift at peak density 29.0 meV
tunnel leakage estimate, all electrons in lowest level: 2.0e+00 A/cm2
interlayer field 3.73 MV/cm at 1.6 V, 6.55 at 2.0 V
all assertions hold
```
